**Knudsen transport and step coverage in a reacting trench**

For a trench of aspect ratio $a=L/w$ and wall reaction probability $s$, the diffusion model gives $n(z)/n_0=\cosh[\phi(1-z/L)]/\cosh\phi$ and step coverage $1/\cosh\phi$. Here $w$ is the width, $L$ the depth, $z$ the distance below the mouth, $n_0$ the density above the trench, and $\phi^2=2sa^2/(\ln a+1/2)$. The program asserts the flight kernel and the transport factor by quadrature, and the profile, floor correction and mean coverage by a finite-volume solution. It also asserts that the slit transmission at $a=40$ and $a=100$ agrees within 5% with a ballistic wall-exchange calculation, which is itself compared with random flights. For the closed trench at $a=40$, it asserts agreement within 10% for $s=10^{-4}$ and $10^{-3}$, with both end corrections included. In the oxide example $\phi=0.874$; the plain formula gives a coverage of 0.711 and the ballistic calculation 0.688. The output also shows the failure at large $\phi$, where the formula falls far below the ballistic floor flux. When a 20 nm film narrows the trench, the diffusion model with a reacting floor gives a ratio of floor to field film thickness of 0.627, against 0.705 without narrowing.

## Program and output

```python
"""
Result under test: in a long trench (width w, depth L, aspect ratio a = L/w)
with Knudsen transport and wall reaction probability s, the density obeys
    n(z)/n0 = cosh(phi*(1 - z/L)) / cosh(phi),  step coverage = 1/cosh(phi),
    phi^2 = 2*k*L^2/(w*D) = 2*s*a^2/g,  k = s*v/4,  D = v*w*g/4,
    g = ln(a) + 1/2 (leading logarithmic order for a long slit).
Here v is the mean molecular speed, z the depth below the mouth, and n0 the
density above the trench. Wall flux J = n*v/4. Extensions for a reacting
floor and for the resistance of the mouth are tested as well.
The ballistic reference solves the exchange of diffusely emitted molecules
between wall strips, floor and mouth, without any diffusion assumption.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def log_factor(aspect):
    return np.log(aspect) + 0.5


def thiele(sticking, aspect):
    return np.sqrt(2 * sticking * aspect**2 / log_factor(aspect))


def model_profile(x, sticking, aspect, floor=True, mouth=True):
    """Density relative to n0 at x = z/L, with optional end corrections."""
    phi = thiele(sticking, aspect)
    eps = phi / (2 * aspect) if floor else 0.0
    shape = np.cosh(phi * (1 - x)) + eps * np.sinh(phi * (1 - x))
    norm = np.cosh(phi) + eps * np.sinh(phi)
    if mouth:
        slope = phi * (np.sinh(phi) + eps * np.cosh(phi))
        norm += log_factor(aspect) / (2 * aspect) * slope
    return shape / norm


def ballistic(aspect, wall_sticking, floor_sticking):
    """Wall and floor flux relative to J0; lengths in units of the width.
    floor_sticking = 1 turns the floor into an exit to vacuum."""
    count = int(round(10 * aspect))
    edge = np.linspace(0, aspect, count + 1)
    top, low = edge[:-1], edge[1:]
    step = aspect / count

    def dist(p, q):
        return np.sqrt(1 + (p[:, None] - q[None, :])**2)

    wall_wall = (dist(top, low) + dist(low, top)
                 - dist(top, top) - dist(low, low)) / (2 * step)

    def to_end(near, far):
        return (np.sqrt(1 + near**2) + far - near
                - np.sqrt(1 + far**2)) / (2 * step)

    wall_mouth = to_end(top, low)
    wall_floor = to_end(aspect - low, aspect - top)
    floor_mouth = np.sqrt(1 + aspect**2) - aspect
    matrix = np.eye(count + 1)
    matrix[:count, :count] -= (1 - wall_sticking) * wall_wall
    matrix[:count, count] -= (1 - floor_sticking) * wall_floor
    matrix[count, :count] -= (1 - wall_sticking) * 2 * step * wall_floor
    source = np.append(wall_mouth, floor_mouth)
    flux = np.linalg.solve(matrix, source)
    return (top + low) / 2, flux[:count], flux[count]


def random_flights(aspect, number, seed=7):
    """Transmission of an inert open slit by following molecules."""
    rng = np.random.default_rng(seed)
    u = 1 - rng.random(number)
    across = np.sqrt(1 - u) * np.cos(2 * np.pi * rng.random(number))
    gap = rng.random(number)
    depth = gap * np.sqrt(u) / np.maximum(np.abs(across), 1e-15)
    passed = 0
    while depth.size:
        passed += np.count_nonzero(depth >= aspect)
        depth = depth[(depth > 0) & (depth < aspect)]
        u = 1 - rng.random(depth.size)
        angle = 2 * np.pi * rng.random(depth.size)
        depth = depth + np.sqrt((1 - u) / u) * np.cos(angle)
    return passed / number


def finite_volume(width, length, speed, sticking, floor_reacts):
    """Steady mass balance in slices; width may vary with depth."""
    count = width.size
    h = length / count
    k = sticking * speed / 4

    def diffusivity(w):
        return speed * w * log_factor(length / w) / 4

    face = (width[1:] + width[:-1]) / 2
    link = face * diffusivity(face) / h
    inlet = 2 * width[0] * diffusivity(width[0]) / h
    diag = np.full(count, 2 * k * h)
    diag[1:] += link
    diag[:-1] += link
    diag[0] += inlet
    if floor_reacts:
        diag[-1] += width[-1] / (1 / k + h / (2 * diffusivity(width[-1])))
    bands = np.zeros((3, count))
    bands[0, 1:] = -link
    bands[1] = diag
    bands[2, :-1] = -link
    rhs = np.zeros(count)
    rhs[0] = inlet
    return solve_banded((1, 1), bands, rhs)


# ---- inputs of the example (illustrative values, sticking assumed) ----
width_nm, depth_nm = 100.0, 4000.0
temperature, total_torr = 973.0, 0.5
sticking = 1e-3
mass_u, diameter_nm = 208.33, 0.8
rate_nm_min, film_nm = 10.0, 20.0
oxide_density, oxide_molar = 2200.0, 0.06008   # kg/m3, kg/mol

aspect = depth_nm / width_nm
mass = mass_u * const.atomic_mass
thermal = const.k * temperature
speed = np.sqrt(8 * thermal / (np.pi * mass))
g = log_factor(aspect)
diff = speed * width_nm * 1e-9 * g / 4
phi = thiele(sticking, aspect)
coverage = 1 / np.cosh(phi)

# ---- kernel from the cosine law, integrated along the trench ----
def kernel(z):
    return 0.5 / (1 + z * z)**1.5


for z in (0.0, 0.7, 3.0):
    direct = quad(lambda y: 1 / (np.pi * (1 + y*y + z*z)**2),
                  -np.inf, np.inf)[0]
    assert abs(direct / kernel(z) - 1) < 1e-6

# The second moment up to a cutoff keeps growing by ln(10) per decade.
moments = [2 * quad(lambda t: np.exp(3*t) * kernel(np.exp(t)),
                    -15, np.log(c))[0] for c in (1e2, 1e3, 1e4)]
assert np.allclose(np.diff(moments), np.log(10), atol=1e-3)

# ---- diffusivity factor from the flux through the mid-plane ----
half = aspect / 2
wall_part = 4 * quad(lambda h: h * quad(kernel, h, np.inf)[0], 0, half,
                     epsabs=1e-7, limit=200)[0]
view = dblquad(lambda p, q: 0.5 * half**2 / (half**2 + (p-q)**2)**1.5,
               0, 1, 0, 1)[0]
g_quadrature = wall_part + aspect * view
g_closed = np.arcsinh(half) + half * (np.sqrt(1 + half**2) - half)
assert abs(g_quadrature - g_closed) < 1e-4
assert abs(g_quadrature - g) < 1e-3

# ---- profile formulas against the mass balance in slices ----
cells = 400
x = (np.arange(cells) + 0.5) / cells
uniform = np.full(cells, width_nm)
for s_test in (1e-3, 1e-2):
    for floor in (False, True):
        numeric = finite_volume(uniform, depth_nm, speed * 1e9,
                                s_test, floor)
        formula = model_profile(x, s_test, aspect, floor, False)
        assert np.max(np.abs(numeric - formula)) < 1e-4
        if not floor:
            p = thiele(s_test, aspect)
            assert abs(numeric.mean() - np.tanh(p) / p) < 1e-4

# ---- inert open slit: transmission ----
number = 200000
flights = random_flights(aspect, number)
slit_rows = []
for a_test in (40.0, 100.0):
    exact = ballistic(a_test, 0.0, 1.0)[2]
    derived = log_factor(a_test) / (a_test + log_factor(a_test))
    hydraulic = (8 / 3) / (a_test + 8 / 3)
    # the constant beside the logarithm is only approximate
    assert abs(derived / exact - 1) < 0.05
    assert abs(derived - exact) < abs(hydraulic - exact)
    slit_rows.append((a_test, exact, derived, hydraulic))
transmission = ballistic(aspect, 0.0, 1.0)[2]
sigma = np.sqrt(transmission * (1 - transmission) / number)
assert abs(flights - transmission) < 5 * sigma

# ---- reacting trench: diffusion model against ballistic exchange ----
reactive_rows = []
for s_test in (1e-4, 1e-3, 1e-2, 1e-1):
    z, wall, floor_flux = ballistic(aspect, s_test, s_test)
    plain = 1 / np.cosh(thiele(s_test, aspect))
    full = model_profile(1.0, s_test, aspect)
    reactive_rows.append((s_test, thiele(s_test, aspect), plain, full,
                          floor_flux))
    if s_test <= 1e-3:
        # leading-log diffusivity: error of order s*a^2/g^2 is allowed
        assert abs(full / floor_flux - 1) < 0.10
        inside = z > 1
        ratio = model_profile(z / aspect, s_test, aspect) / wall
        assert np.max(np.abs(ratio[inside] - 1)) < 0.10
    if s_test == sticking:
        profile_error = np.max(np.abs(ratio[inside] - 1))
        wall_example, z_example = wall, z
        floor_example = floor_flux
assert reactive_rows[-1][4] > 10 * reactive_rows[-1][2]

# ---- sizes of neglected effects ----
only_floor = model_profile(1.0, sticking, aspect, True, False)
only_mouth = model_profile(1.0, sticking, aspect, False, True)
both_ends = model_profile(1.0, sticking, aspect)
pressure = total_torr * const.torr
free_path = thermal / (np.sqrt(2) * np.pi * (diameter_nm*1e-9)**2 * pressure)
assert free_path > depth_nm * 1e-9
delay = (depth_nm * 1e-9)**2 / diff
film_time = film_nm / rate_nm_min * 60
assert delay < 1e-3 * film_time
oxide_units = oxide_density / oxide_molar * const.N_A
arrival = rate_nm_min * 1e-9 / 60 * oxide_units / sticking
partial = arrival * np.sqrt(2 * np.pi * mass * thermal) / const.torr
assert partial < total_torr

film = np.zeros(cells)
steps = 200
for _ in range(steps):
    local = finite_volume(uniform - 2 * film, depth_nm, speed * 1e9,
                          sticking, True)
    film += local * film_nm / steps
narrowed = film[-1] / film_nm
assert narrowed < only_floor

target = 0.9
aspect_limit = brentq(lambda a: 1/np.cosh(thiele(sticking, a)) - target,
                      3, 200)
limit_check = ballistic(aspect_limit, sticking, sticking)[2]

# ---- report ----
print("INPUTS (illustrative values, sticking assumed)")
print(f"width {width_nm:.0f} nm, depth {depth_nm:.0f} nm")
print(f"aspect ratio {aspect:.0f}, sticking {sticking:.0e}")
print(f"temperature {temperature:.0f} K, total {total_torr:.1f} Torr")
print(f"mass {mass_u:.2f} u, diameter {diameter_nm:.1f} nm")
print(f"field rate {rate_nm_min:.0f} nm/min, film {film_nm:.0f} nm")
print(f"oxide density {oxide_density/1000:.1f} g/cm3")
print("MAIN RESULTS")
print(f"mean speed v = {speed:.1f} m/s")
print(f"g = ln a + 1/2 = {g:.4f}; quadrature {g_quadrature:.4f}")
print(f"D = {diff*1e4:.4f} cm2/s")
print(f"k = s v/4 = {sticking*speed/4*100:.3f} cm/s")
print(f"phi^2 = {phi**2:.4f}, phi = {phi:.4f}")
print(f"step coverage 1/cosh(phi) = {coverage:.4f}")
print(f"small-phi estimate 1-phi^2/2 = {1-phi**2/2:.4f}")
print(f"mean coverage tanh(phi)/phi = {np.tanh(phi)/phi:.4f}")
print(f"partial pressure of depositing species {partial*1e3:.2f} mTorr")
print("PROFILE: z (nm), cosh, with both ends, ballistic wall")
for part in (0.25, 0.5, 0.75):
    plain = model_profile(part, sticking, aspect, False, False)
    full = model_profile(part, sticking, aspect)
    ref = np.interp(part * aspect, z_example, wall_example)
    print(f"{part*depth_nm:.0f}  {plain:.4f}  {full:.4f}  {ref:.4f}")
print(f"largest wall error below one width {100*profile_error:.1f} %")
print("OPEN SLIT: a, ballistic, g/(a+g), hydraulic-diameter rule")
for row in slit_rows:
    print(f"{row[0]:.0f}  {row[1]:.5f}  {row[2]:.5f}  {row[3]:.5f}")
print(f"random flights, a = {aspect:.0f}: {flights:.5f} +- {sigma:.5f}")
print("FLOOR: s, phi, 1/cosh, with both ends, ballistic")
for row in reactive_rows:
    print(f"{row[0]:.0e}  {row[1]:.3f}  {row[2]:.5f}  "
          f"{row[3]:.5f}  {row[4]:.5f}")
print("NEGLECTED EFFECTS")
print(f"coverage with floor reaction only {only_floor:.4f}")
print(f"coverage with mouth resistance only {only_mouth:.4f}")
print(f"coverage with both {both_ends:.4f}")
print(f"ballistic coverage {floor_example:.4f}")
print(f"1/cosh(phi) over ballistic {coverage/floor_example:.4f}")
print(f"mean free path {free_path*1e9:.0f} nm")
print(f"free path/width {free_path*1e9/width_nm:.0f}, "
      f"free path/depth {free_path*1e9/depth_nm:.1f}")
print(f"diffusion time L^2/D {delay*1e6:.3f} us")
print(f"film growth time {film_time:.0f} s")
print(f"film thickness ratio with narrowing, floor reacting {narrowed:.4f}")
print(f"floor film {film[-1]:.2f} nm for {film_nm:.0f} nm on the field")
print("DESIGN LIMIT")
print(f"1/cosh(phi) = {target:.1f} at aspect ratio {aspect_limit:.2f}")
print(f"ballistic coverage there {limit_check:.4f}")
print("PASS")
```

Output:

```
INPUTS (illustrative values, sticking assumed)
width 100 nm, depth 4000 nm
aspect ratio 40, sticking 1e-03
temperature 973 K, total 0.5 Torr
mass 208.33 u, diameter 0.8 nm
field rate 10 nm/min, film 20 nm
oxide density 2.2 g/cm3
MAIN RESULTS
mean speed v = 314.5 m/s
g = ln a + 1/2 = 4.1889; quadrature 4.1892
D = 0.3293 cm2/s
k = s v/4 = 7.862 cm/s
phi^2 = 0.7639, phi = 0.8740
step coverage 1/cosh(phi) = 0.7108
small-phi estimate 1-phi^2/2 = 0.6180
mean coverage tanh(phi)/phi = 0.8048
partial pressure of depositing species 4.71 mTorr
PROFILE: z (nm), cosh, with both ends, ballistic wall
1000  0.8690  0.8406  0.8166
2000  0.7797  0.7528  0.7296
3000  0.7278  0.7012  0.6864
largest wall error below one width 3.3 %
OPEN SLIT: a, ballistic, g/(a+g), hydraulic-diameter rule
40  0.09440  0.09479  0.06250
100  0.04711  0.04857  0.02597
random flights, a = 40: 0.09366 +- 0.00065
FLOOR: s, phi, 1/cosh, with both ends, ballistic
1e-04  0.276  0.96298  0.95830  0.95829
1e-03  0.874  0.71078  0.68319  0.68844
1e-02  2.764  0.12559  0.10617  0.14929
1e-01  8.740  0.00032  0.00020  0.02497
NEGLECTED EFFECTS
coverage with floor reaction only 0.7054
coverage with mouth resistance only 0.6886
coverage with both 0.6832
ballistic coverage 0.6884
1/cosh(phi) over ballistic 1.0324
mean free path 70873 nm
free path/width 709, free path/depth 17.7
diffusion time L^2/D 0.486 us
film growth time 120 s
film thickness ratio with narrowing, floor reacting 0.6266
floor film 12.53 nm for 20 nm on the field
DESIGN LIMIT
1/cosh(phi) = 0.9 at aspect ratio 19.45
ballistic coverage there 0.8843
PASS
```
